# Azimuthal Energy of a Threefold Molecule on a Fourfold Site

A rigid molecule stands on a crystal surface with its threefold axis $C_3$ along the surface normal and through an adsorption site. The whole substrate, deeper layers and electronic state included, has a fourfold axis $C_4$ through the same site. Let $E(\phi)$ be the ground-state energy when the molecule is turned by $\phi$ about the normal, with its height fixed and the substrate rigid. The problem asks which Fourier harmonics $E(\phi)$ can contain, whether the lowest of them must be present, and how large it is for a model of ammonia on NiO(001).

## (a) Which harmonics does symmetry allow?

**Solution.** Write $E[S,M]$ for the energy of substrate $S$ and molecule $M$, and $R_\alpha$ for a rotation by $\alpha$ about the normal, so that $E(\phi)=E[S,R_\phi M]$. Turning both partners together changes no relative distance, hence $E[R_\alpha S,R_\alpha M]=E[S,M]$.

The rotation $R_{2\pi/3}$ merely permutes identical nuclei of the molecule, so $R_{2\pi/3}M=M$ and

$$E(\phi+\tfrac{2\pi}{3})=E[S,R_\phi R_{2\pi/3}M]=E(\phi).$$

For a quarter turn, rotate both partners back by $\pi/2$ and use $R_{-\pi/2}S=S$:

$$E(\phi+\tfrac{\pi}{2})=E[S,R_{\pi/2}R_\phi M]=E[R_{-\pi/2}S,R_\phi M]=E(\phi).$$

A step forward by $2\pi/3$ and a step back by $\pi/2$ make a net step of $2\pi/12$, so $E$ has period $30^\circ$.

Now insert $E=\sum_m c_m e^{im\phi}$. The two conditions become

$$c_m(e^{2\pi i m/3}-1)=0,\qquad c_m(e^{2\pi i m/4}-1)=0 .$$

A nonzero $c_m$ needs $m$ divisible by 3 and by 4, hence by 12:

$$E(\phi)=E_0+\sum_{n\ge1}\left[A_{12n}\cos12n\phi+B_{12n}\sin12n\phi\right].$$

Harmonics 1 to 11 vanish, and the twelfth is the lowest one allowed. For axes of orders $p$ and $q$ the same argument gives multiples of their least common multiple.

No additivity of forces was assumed. A numerical test used three unit charges on a ring of radius 2, at height 2, above eight mutually polarizing points of polarizability 1 (dimensionless units). The points formed a square of radius 3 at height 0 and one of radius 4.2 at height $-1$, turned by 0.3 rad. The lowest harmonic found was 12.

## (b) When do the sine terms vanish?

**Solution.** Suppose both partners have vertical mirror planes, and choose $\phi=0$ where two of them coincide in a plane $\sigma$. A reflection reverses the sense of rotation, $R_{-\phi}=\sigma R_\phi\sigma$. Since $\sigma M=M$, $\sigma S=S$ and a common reflection leaves the energy unchanged,

$$E(-\phi)=E[S,\sigma R_\phi\sigma M]=E[\sigma S,R_\phi M]=E(\phi).$$

Thus $B_{12n}=0$, and $\phi=0$ and $15^\circ$ are stationary points. If either partner lacks such mirrors, the period survives but the phase is free. The substrate tested in (a) has no vertical mirror; there $|B_{12}|/\sqrt{A_{12}^2+B_{12}^2}=0.17$, with $\phi=0$ where an atom lies in the direction of an inner site.

## (c) Must the twelfth harmonic be present?

**Solution.** No: symmetry permits it but does not fix its size. Take three atoms on a ring of radius $\rho$ at height $h$ above a square of four sites at radius $R$, with an additive pair energy $v$. One pair at relative azimuth $\theta$ has

$$r^2=R^2+\rho^2+h^2-2R\rho\cos\theta,\qquad v=v_0+\sum_{m\ge1}v_m\cos m\theta .$$

Summing over atoms $j$ and sites $l$ gives

$$\sum_{j=0}^{2}\sum_{l=0}^{3}\cos m\left(\phi+\tfrac{2\pi j}{3}-\tfrac{\pi l}{2}\right)
=\mathrm{Re}\,e^{im\phi}\sum_j e^{2\pi imj/3}\sum_l e^{-i\pi ml/2}.$$

The sums over $j$ and $l$ are 3 and 4 if $m$ is divisible by 3 and by 4 respectively, and zero otherwise. Therefore $A_{12}=12\,v_{12}$.

Let $v=(r^2)^k$ with $k$ a non-negative integer. This is a polynomial of degree $k$ in $\cos\theta$ and has no harmonic above $k$. For $k<12$ the energy does not depend on $\phi$ at all. For $k=12$ the top term alone reaches the twelfth harmonic. Since $\cos^{12}\theta=2^{-11}\cos12\theta+\text{lower harmonics}$,

$$v_{12}=(-2R\rho)^{12}\,2^{-11}=2(R\rho)^{12},\qquad A_{12}=24(R\rho)^{12}.$$

The direct sum at $R=\rho=1$, $h=0$ gives 24.0000. For this single square it also shows that a zero is accidental: if some pair law has $A_{12}=0$, adding any small multiple of $r^{24}$ makes it nonzero.

For a general law $v=f(r^2)$ and a small ring, the first Taylor term that reaches the twelfth harmonic gives, to leading order in $\rho$,

$$A_{12}\simeq\frac{24}{12!}\,f^{(12)}(R^2+h^2)\,(R\rho)^{12}.$$

The rigid barrier of a threefold molecule on this square therefore falls as the twelfth power of the ring radius when the ring is small.

An accidental zero is easily built. Add a second, equal square turned by $15^\circ$. Its contribution is $A_{12}\cos(12\phi-\pi)$, which cancels that of the first, whereas in harmonic 24 the shift is $2\pi$ and the two add. With $v=e^{-r}/r$, $R=3$ and $\rho=h=2$, the lowest harmonic found was indeed 24. When the sites were instead polarizable points (polarizability 0.1) that polarize one another, it was 12 again: the energy is then no longer a sum of one function per square.

## (d) What appears when an assumption is broken?

**Solution.** If the molecular axis stands at a fixed point off the site, the $C_4$ condition is lost and multiples of 3 remain. If the molecule is tilted and the tilt direction is carried round with $\phi$, the $C_3$ condition is lost and multiples of 4 remain. If the substrate is only twofold, the least common multiple of 3 and 2 leaves multiples of 6.

The polarizable model of (a) confirmed these cases: a shift of $(0.2,0.1)$, a tilt of 0.1 rad and a 5% stretch of the substrate along $x$ gave lowest harmonics 3, 4 and 6.

## (e) Does relaxation of the molecule spoil the rule?

**Solution.** Let the molecule shift sideways by $\mathbf d$, and let $C$ be the quarter turn. Rotating everything gives $E(C\mathbf d,\phi+\pi/2)=E(\mathbf d,\phi)$. Let $F(\phi)=\min_{\mathbf d}E(\mathbf d,\phi)$ over a domain that $C$ maps onto itself. Renaming $\mathbf d=C\mathbf d'$,

$$F(\phi+\tfrac{\pi}{2})=\min_{\mathbf d'}E(C\mathbf d',\phi+\tfrac{\pi}{2})=F(\phi).$$

The $C_3$ condition holds at each $\mathbf d$, so $F$ keeps the $30^\circ$ period. The same renaming works for a tilt applied after the spin, and for a thermal average over $\mathbf d$.

The amplitude, however, can change. Let $\mathbf d$ have length $d$ and azimuth $\psi$. A term $\cos(l\psi+m\phi)$ is allowed if $m$ is a multiple of 3 and $l+m$ a multiple of 4, and it starts at order $d^{|l|}$. With common mirrors and a restoring stiffness $K$, the leading part is

$$E\simeq E_0+\tfrac12Kd^2-f\,d\cos(\psi+3\phi).$$

For $f>0$ its minimum lies at $\psi=-3\phi$, $d=f/K$, with energy $E_0-f^2/2K$, which is independent of $\phi$. The barrier comes from further allowed terms, such as $d^2\cos(2\psi-6\phi)$ and $d^3\cos(3\psi-3\phi)$. At $\psi=-3\phi$ both become $\cos12\phi$. They involve the third and sixth harmonics of the ring, which are far less suppressed than the twelfth, so a sizeable force $f$ can make relaxation dominate.

## (f) Find the Coulomb harmonics above an ionic (001) surface

Ions of charge $\pm Q$ alternate with spacing $a$ in each layer and from layer to layer, with $+Q$ at the site. A charge $q$ sits at radius $\rho$ and height $h$.

**Solution.** The alternating row has period $2a$. Its Fourier coefficients are $(1-e^{-i\pi n})/2a$, which is $1/a$ for odd $n$ and zero for even $n$. The top layer therefore has charge density $(Q/a^2)\sum_{\mathbf G}e^{i\mathbf G\cdot\mathbf r}$ with $\mathbf G=(\pi/a)(\text{odd},\text{odd})$.

A density wave $\sigma e^{i\mathbf G\cdot\mathbf r}$ produces a potential $Ve^{i\mathbf G\cdot\mathbf r-G|z|}$. The slope jumps by $-2GV$ at the layer, and Gauss's law makes this $-4\pi\kappa\sigma$, so $V=2\pi\kappa\sigma/G$. Here charges are in units of $e$ and $\kappa=e^2/4\pi\epsilon_0=1.44$ eV nm. Deeper layers alternate in sign:

$$\sum_{n\ge0}(-1)^ne^{-G(h+na)}=\frac{e^{-Gh}}{1+e^{-Ga}} .$$

On the ring, with $\theta_G$ the azimuth of $\mathbf G$,

$$e^{iG\rho\cos(\phi-\theta_G)}=J_0(G\rho)+2\sum_{m\ge1}i^mJ_m(G\rho)\cos m(\phi-\theta_G).$$

Quarter turns of the set of $\mathbf G$ remove every $m$ that is not a multiple of 4, reflections remove the sines, and $i^m=1$ for those left. Hence, for one charge,

$$A_m^{(1)}=\frac{4\pi\kappa qQ}{a^2}\sum_{\mathbf G}\frac{e^{-Gh}J_m(G\rho)\cos m\theta_G}{G(1+e^{-Ga})},\qquad m=4,8,12,\dots$$

Three charges give $A_{12}=3A_{12}^{(1)}$, while their harmonics 4 and 8 cancel. Direct sums over ions agreed with this formula for $m=4$, 8 and 12 within 0.2%, at the parameters below.

## (g) How large is the barrier for ammonia on NiO(001)?

The molecule stands nitrogen-down above Ni. Rough typical values are $a=0.209$ nm, $\rho=0.094$ nm, $h=0.248$ nm for the hydrogens, $Q=1.2$ and $q=0.3$. Each hydrogen also repels each oxygen by $(500\ \mathrm{eV})\,e^{-r/b}$ with $b=0.030$ nm. At $\phi=0$ one hydrogen points toward a neighbouring oxygen.

**Solution.** For the unshifted molecule, nitrogen lies on the axis and adds a constant. The prefactor in (f) is

$$\frac{4\pi(1.44)(0.3)(1.2)}{(0.209)^2}\approx149\ \mathrm{eV/nm}.$$

The four shortest $\mathbf G$ have $G=\sqrt2\,\pi/a\approx21.3\ \mathrm{nm^{-1}}$, $G\rho\approx2.0$ and $\cos4\theta_G=-1$. With $J_4(2.0)\approx0.034$ they give about $-4.8$ meV for one hydrogen, in line with the full value $-4.81$ meV. This harmonic cancels in the molecule.

In the twelfth harmonic, $J_{12}(2.0)\approx2\times10^{-9}$, and the same four vectors give only about $-0.8$ neV for three hydrogens. Longer $\mathbf G$ supply most of the total because $J_{12}$ rises steeply with its argument. The sums, each rounded separately, are

$$A_{12}=-12.7\ \mathrm{neV\ (Coulomb)}+74.3\ \mathrm{neV\ (repulsion)}=61.5\ \mathrm{neV}.$$

The rigid barrier is $2A_{12}\approx123$ neV, with the minimum at $15^\circ$, where the hydrogens avoid the oxygen directions as far as the geometry allows.

Now let the molecule shift against an assumed stiffness $K=100\ \mathrm{eV/nm^2}$. At $\phi=0$ the lateral force is $+0.583$ eV/nm from Coulomb attraction and $-0.572$ eV/nm from repulsion. The remainder, 0.0107 eV/nm, divided by $K$ gives a shift of $1.07\times10^{-4}$ nm; the largest shift found is $1.08\times10^{-4}$ nm. The amplitude falls to 39 neV.

This near-cancellation is an accident of the parameters. With the Coulomb force alone, and all else held fixed, the largest shift is 0.0065 nm and $A_{12}$ goes from $-12.7$ to $-4229$ neV, a factor of 332, by the mechanism in (e). These figures count the hydrogens only, with nitrogen represented by the isotropic stiffness $K$. At a shift this large a nitrogen charge of $-0.9$ adds its own $d^4\cos4\psi$ term and brings $A_{12}$ to about $-3400$ neV; at the $10^{-4}$ nm shift of the full model it changes nothing in the digits shown.

If tilt about the nitrogen is also free, with an assumed stiffness of $2\ \mathrm{eV/rad^2}$, the full model gives $A_{12}=-144$ neV and a barrier of 289 neV. The sign has changed, so the minimum is now at $\phi=0$. The twelvefold period is secure, but this model cannot predict the preferred orientation reliably.

## (h) Does this barrier matter?

**Solution.** At 300 K, $k_BT=25.9$ meV, so the relaxed barrier is $1.1\times10^{-5}\,k_BT$ and classical populations hardly depend on $\phi$. For rotation about the axis, with $m_{\rm H}$ the hydrogen mass,

$$B=\frac{\hbar^2}{2(3m_{\rm H}\rho^2)}=0.782\ \mathrm{meV}.$$

The classical relaxed barrier is $3.7\times10^{-4}B$. With the shift frozen and the tilt treated as a two-dimensional quantum oscillator in its ground state, the barrier is 428 neV, or $5.5\times10^{-4}B$, against 268 neV for the classical minimum over tilt alone. With the stated inputs, an upright molecule on the site is thus nearly a free rotor even in quantum mechanics. This depends on the assumed stiffnesses and on the force balance in (g): with $K=30\ \mathrm{eV/nm^2}$, a tilt stiffness of $0.5\ \mathrm{eV/rad^2}$ and doubled repulsion the classical barrier is about $0.08B$, and with $K=30\ \mathrm{eV/nm^2}$, the tilt stiffness of (g) and the Coulomb force alone it is about $0.7B$.

Departures from ideal geometry give much larger terms:

- **Shift.** A fixed shift of one thermal width, $\sqrt{k_BT/K}=0.016$ nm, toward a neighbouring oxygen gives a threefold amplitude of 0.25 meV, about 4000 times the rigid $A_{12}$; along the diagonal between two oxygens it gives 0.14 meV.
- **Tilt.** A tilt of one classical thermal width, $6.5^\circ$, carried round with the molecule, gives a fourfold amplitude of 1.25 meV when the tilt axis lies along the azimuth of one hydrogen; turning that axis by $30^\circ$ or $90^\circ$ gives 1.07 or 1.41 meV. This exceeds $B$, but it is a value at frozen tilt. With the assumed stiffness and the moment of inertia $3m_{\rm H}[\rho^2/2+(0.038\ \mathrm{nm})^2]$ about the nitrogen, the tilt quantum is about 69 meV, far above $B$ and above $k_BT$. The tilt is then mostly in its zero-point state, about $7.5^\circ$ wide, and its coupling to the rotation through the substrate potential moves the lowest levels $Bm^2$ by only about 1 part in $10^4$. The kinematics of a tilting top matter more for the levels: they add $B_\perp m^2\langle\theta^2\rangle/4$, where $B_\perp=1.18$ meV is $\hbar^2$ over twice the tilt moment of inertia and $\langle\theta^2\rangle=2(7.5^\circ)^2=0.034\ \mathrm{rad^2}$ is the mean square tilt angle. This raises $Bm^2$ by 1.3%, but it does not depend on $\phi$ and does not hinder the rotation.
- **Substrate shear.** A rhombohedral shear of 0.001 rad gives a threefold amplitude of 2.0 µeV and a sixfold one of 2.8 µeV, about 32 and 45 times the rigid $A_{12}$.

The first two are values at fixed distortion; by (e), averaging at each $\phi$ over shifts or tilts whose directions, measured from the substrate axes, form a fourfold-symmetric set restores the $30^\circ$ period. The third is static and does not average out within one domain; an equal mixture of the four $\langle111\rangle$ shear directions is again fourfold-symmetric, and its average has no threefold or sixfold term.

Real NiO is antiferromagnetic at room temperature and slightly rhombohedral, so the fourfold axis assumed here is approximate. The shear above is a rough size for that distortion; the direct electronic effect of the magnetic order is not estimated. Dispersion forces, surface relaxation and deformation of the molecule are also left out. They keep the selection rule as long as the unrelaxed partners have the two axes and the energy is minimized at each $\phi$; by the renaming used in (e), the relaxed shape itself need not keep either axis. They can, however, change an amplitude this small completely: tying each hydrogen to its place by a spring of $400\ \mathrm{eV/nm^2}$, with the azimuthally averaged force balanced out, moves the three hydrogens unequally, leaves harmonics 1 to 11 zero and turns $A_{12}$ from $+61.5$ to $-75$ neV. The repulsion and the two stiffnesses are the least certain inputs. Steps, vacancies and neighbouring adsorbates also break the site symmetry, so an azimuthal preference seen on a real surface should not be assigned to the ideal twelvefold term without first estimating these lower harmonics. The numerical output below lists the values used.

## Numbers as computed

```
SYMMETRY TESTS (dimensionless models)
Lowest harmonic, ideal C3 on C4: 12
Lowest harmonic, axis off site: 3
Lowest harmonic, tilted molecule: 4
Lowest harmonic, twofold substrate: 6
Two squares at 15 deg, additive forces: 24
Two squares at 15 deg, mutual polarization: 12
Pair energy r^24, R = rho = 1, A12: 24.0000
Sine share of harmonic 12, no common mirror: 0.1703
INPUTS, NH3 on NiO(001), rough typical values
Ni-O spacing: 0.209 nm
H ring radius: 0.094 nm
N height: 0.210 nm
H height: 0.248 nm
Ion charge magnitude: 1.2 e
H charge: 0.3 e
H-O repulsion prefactor: 500 eV
H-O repulsion decay length: 0.030 nm
Lateral stiffness: 100 eV/nm^2
Tilt stiffness: 2.0 eV/rad^2
Substrate shear: 0.0010 rad
Temperature: 300 K
TWELVEFOLD ENERGY (phi = 0: one H points toward an O)
One-H Coulomb harmonic 4: -4.8072 meV
One-H Coulomb harmonic 8: 1.8100 ueV
Rigid A12, Coulomb part: -12.747 neV
Rigid A12, repulsive part: 74.282 neV
Rigid A12, total: 61.535 neV
Rigid barrier: 123.069 neV
Lateral force at phi = 0, Coulomb: 0.5825 eV/nm
Lateral force at phi = 0, repulsion: -0.5718 eV/nm
A12 after lateral relaxation: 39.229 neV
Largest lateral shift, no tilt: 0.000108 nm
Ratio |A12| lateral-relaxed/rigid: 0.638
Coulomb only, relaxed A12: -4228.8 neV
Coulomb only, largest shift: 0.006497 nm
Coulomb only, ratio relaxed/rigid: 331.7
A12 after lateral and tilt relaxation: -144.283 neV
Largest lateral shift, with tilt: 0.000093 nm
Barrier after full relaxation: 288.566 neV
SCALES AND NEGLECTED EFFECTS
Thermal energy kT: 25.852 meV
Rotational constant: 0.7823 meV
Relaxed barrier/rotational constant: 3.69e-04
Relaxed barrier/kT: 1.12e-05
Thermal lateral displacement, one axis: 0.0161 nm
Threefold amplitude at that shift: 0.2481 meV
Thermal tilt, one axis: 6.51 deg
Fourfold amplitude at that tilt: 1.2513 meV
Threefold amplitude from shear: 1.9735 ueV
Sixfold amplitude from shear: 2769.819 neV
```
